# Spin asymmetry in Compton scattering of circularly polarized light on polarized electrons: verification in Python

```python
# Longitudinal Compton asymmetry at tree level (units hbar=c=m=1, amplitudes over e^2).
# Photon: energy k along +z, helicity lam. Electron: energy E, momentum P along -z,
# spin projection zeta on z. A = (par - anti)/(par + anti), par: lam*zeta = +1.
# a = m^2/s, rho = (k'-k)/(k'max-k), r = 1-rho(1-a), N = 1-rho(1+a).
# Claim: dsigma/drho = 2 pi r0^2 a (F0 + lam zeta F1), F0 = (1-r)^2/r + 1 + (N/r)^2,
# F1 = N(1-1/r^2), A = F1/F0, A(rho=1) = (1-a^2)/(1+a^2); a -> 1/(1+4kE) for E >> 1.
import numpy as np, sympy as sp
from mpmath import mp
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
mp.dps = 50
PM = (1, -1)
def F0(x, a): r = 1-x*(1-a); return (1-r)**2/r + 1 + ((1-x*(1+a))/r)**2
def F1(x, a): r = 1-x*(1-a); return (1-x*(1+a))*(1-1/r**2)

# ---- symbolic rest-frame Pauli algebra, t = tan(theta/2), w = incident energy
t, w = sp.symbols('t w', positive=True)
c, s = (1-t**2)/(1+t**2), 2*t/(1+t**2)
wp = sp.cancel(w/(1+w*(1-c))); D = sp.cancel(2+w-wp); r = wp/w
sig = lambda v: sp.Matrix([[v[2], v[0]-sp.I*v[1]], [v[0]+sp.I*v[1], -v[2]]])
q = [sp.cancel(-wp*s), 0, sp.cancel(w-wp*c)]; one = sp.eye(2); Tfun = {}
for lam in PM:
    tot = [0, 0]
    for lp in PM:
        e, ec = [1, sp.I*lam, 0], [c, -sp.I*lp, -s]
        W = (sig(ec)*sig([0, 0, 1])*sig(e) + sig(e)*sig([s, 0, c])*sig(ec))/2
        T = (sum(x*y for x, y in zip(e, ec))*one + sig(q)*W/D).applyfunc(sp.cancel)
        Tc = (-(1-c)*(one+lam*sig(q)/D) if lp != lam
              else (1+c)*one - sig(q)*sig([s, sp.I*lam*s, 1+c])/D)
        assert not T.has(sp.I) and (T-Tc).applyfunc(sp.cancel) == sp.zeros(2)
        Tfun[lam, lp] = sp.lambdify((t, w), (sp.sqrt(D/2)*Tc).tolist(), 'mpmath')
        TT = T.T*T*D/2
        for i, z in enumerate(PM):
            cl = ((1-c)**2*(1+w-wp+lam*z*(w-wp*c)) if lp != lam
                  else (1+c)**2+s**2*(w-wp)-lam*z*s**2*(w+c*wp))
            assert sp.cancel(TT[i, i]-cl) == 0
            tot[i] += TT[i, i]
    asym = 1/(1+2*w); rs = sp.cancel((1-r)/(1-asym))
    for i, z in enumerate(PM):
        assert sp.cancel(tot[i]-2*(r+1/r-s**2-lam*z*c*(1/r-r))) == 0
        assert sp.cancel(tot[i]-2*(F0(rs, asym)+lam*z*F1(rs, asym))) == 0
assert sp.cancel(sp.diff(c, t)/sp.diff(rs, t)+2*asym/r**2) == 0

# ---- explicit chiral-representation amplitudes in 50 digits
obj = lambda M: np.array([[mp.mpc(float(z.real), float(z.imag)) for z in row]
                          for row in np.asarray(M, complex)], dtype=object)
pa = [np.array(m, complex) for m in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
Z, I2 = np.zeros((2, 2)), np.eye(2)
gn = [np.block([[Z, I2], [I2, Z]])] + [np.block([[Z, x], [-x, Z]]) for x in pa]
g = [obj(x) for x in gn]; po = [obj(x) for x in pa]; I4 = obj(np.eye(4)); I2o = obj(I2)
Sz = obj(0.5j*(gn[1]@gn[2]-gn[2]@gn[1]))
slash = lambda v: g[0]*v[0]-g[1]*v[1]-g[2]*v[2]-g[3]*v[3]
dot = lambda x, y: x[0]*y[0]-x[1]*y[1]-x[2]*y[2]-x[3]*y[3]
big = lambda v: max(abs(x) for x in v)
def spinor(p, z):
    sp_ = po[0]*p[1]+po[1]*p[2]+po[2]*p[3]; j = 0 if z == 1 else 1
    u = np.concatenate([(I2o*(p[0]+1)-sp_)[:, j], (I2o*(p[0]+1)+sp_)[:, j]])/mp.sqrt(2*(p[0]+1))
    assert big((slash(p)-I4).dot(u)) < 1e-35
    return u
def mismatch(E, k, psi):   # energy mismatch versus k'; psi = angle from -z
    P = mp.sqrt(E*E-1); sn, cs = mp.sin(psi), mp.cos(psi)
    return lambda x: x+mp.sqrt(1+(x*sn)**2+(k-P+x*cs)**2)-E-k
def solve_kp(E, k, psi):
    f = mismatch(E, k, psi); lo, hi = mp.mpf(0), E+k
    for _ in range(190):
        mid = (lo+hi)/2
        if f(mid) > 0: hi = mid
        else: lo = mid
    return (lo+hi)/2
def event(E, k, psi, phi=0):
    P = mp.sqrt(E*E-1); x = solve_kp(E, k, psi)
    ct, st, cf, sf = -mp.cos(psi), mp.sin(psi), mp.cos(phi), mp.sin(phi)
    p, kk, kp = [E, 0, 0, -P], [k, 0, 0, k], [x, x*st*cf, x*st*sf, x*ct]
    pp = [p[i]+kk[i]-kp[i] for i in range(4)]
    ps = [p[i]+kk[i] for i in range(4)]; pu = [p[i]-kp[i] for i in range(4)]
    S, U = (slash(ps)+I4)/(dot(ps, ps)-1), (slash(pu)+I4)/(dot(pu, pu)-1)
    u = {z: spinor(p, z) for z in PM}
    for z in PM: assert big(Sz.dot(u[z])-u[z]*z) < 1e-35
    ub = {z: np.array([mp.conj(y) for y in spinor(pp, z)], dtype=object).dot(g[0]) for z in PM}
    R = 1/mp.sqrt(2); J = mp.mpc(0, 1)
    es = {l: slash([0, R, J*l*R, 0]) for l in PM}
    ecs = {l: slash([0, R*(ct*cf+J*l*sf), R*(ct*sf-J*l*cf), -R*st]) for l in PM}
    core = lambda A_, B_, z, zp: (ub[zp].dot(B_).dot(S.dot(A_.dot(u[z]))),
                                  ub[zp].dot(A_).dot(U.dot(B_.dot(u[z]))))
    M = {(l, z, lp, zp): core(es[l], ecs[lp], z, zp)
         for l in PM for z in PM for lp in PM for zp in PM}
    wd = core(es[1], slash(kp)/x, 1, 1)
    assert abs(sum(wd)) < 1e-25*(1+abs(wd[0]))          # Ward identity
    M2 = {(l, z): sum(abs(sum(M[l, z, lp, zp]))**2 for lp in PM for zp in PM)
          for l in PM for z in PM}
    for z in PM: assert abs(M2[1, z]/M2[-1, -z]-1) < 1e-25   # parity
    return dict(M=M, M2=M2, kp=x, Ep=pp[0], a=1/dot(ps, ps), grel=dot(p, pp),
                ds=dot(ps, ps)-1, du=dot(pu, pu)-1,
                A=(M2[1, 1]-M2[1, -1])/(M2[1, 1]+M2[1, -1]))
def psi_of(E, k, x, a):
    P = mp.sqrt(E*E-1); r_ = 1-x*(1-a)
    return mp.acos((E-r_*k*(E+P)/(k*r_+P*(1-r_)))/P)

# rest frame: every complex amplitude equals the Pauli closed form
w0, th = mp.mpf('0.7'), mp.mpf('1.1')
ev = event(mp.mpf(1), w0, mp.pi-th)
for (l, z, lp, zp), v in ev['M'].items():
    assert abs(sum(v)-Tfun[l, lp](mp.tan(th/2), w0)[PM.index(zp)][PM.index(z)]) < 1e-30

me = C.physical_constants['electron mass energy equivalent in MeV'][0]*1e6
r0sq = C.physical_constants['classical electron radius'][0]**2*1e31
lam_nm, E_eV, Pe = 532.0, 11e9, 0.85
k_eV = C.h*C.c/(lam_nm*1e-9)/C.e
cases = [('1.5', '0.3'), ('3', '1'), ('50', '0.02'), (E_eV/me, k_eV/me)]
edges = []
for Ec, kc in cases:
    E, k = mp.mpf(Ec), mp.mpf(kc); P = mp.sqrt(E*E-1)
    ed = event(E, k, mp.mpf(0)); a, km = ed['a'], ed['kp']; edges.append(ed)
    assert abs(a*(1+2*k*(E+P))-1) < 1e-30 and abs(km/(k*a+P*(1-a))-1) < 1e-25
    assert abs(ed['A']-(1-a*a)/(1+a*a)) < 1e-25
    assert abs(ed['A']-mp.sqrt(1-1/ed['grel']**2)) < 1e-25   # recoil speed
    assert abs(ed['M2'][1, 1]*a/4-1) < 1e-25 and abs(ed['M2'][1, -1]/(4*a)-1) < 1e-25
    for (l, z, lp, zp), (ms, mu) in ed['M'].items():          # channel selection
        assert abs(ms if l*z == 1 else mu) < 1e-25
        if lp == l or zp != z: assert abs(ms+mu) < 1e-25
    assert abs(abs(ed['M'][1, 1, -1, 1][1]*ed['du'])/abs(ed['M'][1, -1, -1, -1][0]*ed['ds'])-1) < 1e-25
    x0 = 1/(1+a)
    for x in (mp.mpf('0.1'), x0/2, x0, (1+x0)/2, mp.mpf('0.99')):
        psi = psi_of(E, k, x, a); ev = event(E, k, psi, mp.mpf('0.4'))
        rho = (ev['kp']-k)/(km-k)
        assert abs(rho-x) < 1e-25 and ev['kp'] < km
        assert abs(ev['A']-F1(rho, a)/F0(rho, a)) < 1e-22 and abs(ev['A']) < ed['A']
        if x == x0: assert abs(ev['A']) < 1e-22
        else: assert (ev['A'] > 0) == (x > x0)
        f = mismatch(E, k, psi); h = ev['kp']*mp.mpf('1e-15'); d = psi*mp.mpf('1e-12')
        fp = (f(ev['kp']+h)-f(ev['kp']-h))/(2*h)
        dk = abs(solve_kp(E, k, psi+d)-solve_kp(E, k, psi-d))/(2*d)
        for z in PM:   # flux 4k(E+P); e^4/(16 pi^2) = r0^2
            dO = ev['M2'][1, z]/(4*k*(E+P))*ev['kp']/(ev['Ep']*fp)
            ds = dO*2*mp.pi*mp.sin(psi)/dk*(km-k)
            assert abs(ds/(2*mp.pi*a*(F0(rho, a)+z*F1(rho, a)))-1) < 1e-15

# elliptical light, partly polarized beam, azimuthal average
E1, k1, chi, Pm = mp.mpf(3), mp.mpf(1), mp.mpf('0.3'), mp.mpf('0.6')
a1 = edges[1]['a']; psi = psi_of(E1, k1, mp.mpf('0.9'), a1); rate = {1: [], -1: []}
for j in range(4):
    M = event(E1, k1, psi, j*mp.pi/4)['M']
    for z in PM:
        rate[z].append(sum(abs(mp.cos(chi)*sum(M[1, z, lp, zp])+mp.sin(chi)*mp.expj(0.8)
                               * sum(M[-1, z, lp, zp]))**2 for lp in PM for zp in PM))
assert max(rate[1])/min(rate[1])-1 > 1e-3
up, dn = sum(rate[1]), sum(rate[-1])
mu_, md_ = (1+Pm)*up+(1-Pm)*dn, (1-Pm)*up+(1+Pm)*dn
assert abs((mu_-md_)/(mu_+md_)-Pm*mp.cos(2*chi)*F1(mp.mpf('0.9'), a1)/F0(mp.mpf('0.9'), a1)) < 1e-22

# bound by the edge value over a wide range of a
xs = np.linspace(0, 1, 4001)
for aa in (0.001, 0.1, 0.5, 0.9, 0.999):
    assert np.max(np.abs(F1(xs, aa)/F0(xs, aa))) <= (1-aa**2)/(1+aa**2)+1e-12

# approximate a: clear error at E = 1.5, k = 0.3; first-order error formula for E >> 1
Aof = lambda a_: (1-a_**2)/(1+a_**2)
lo = edges[0]; alo = 1/(1+4*mp.mpf('1.5')*mp.mpf('0.3'))
assert abs(Aof(alo)-lo['A']) > 1e-2
ap = 1/(1+4*k*E); dA = Aof(ap)-ed['A']
assert abs(dA/(4/a/(1/a**2+1)**2*k/E)-1) < 1e-6

# worked example
af, kf, kmf = float(a), float(k), float(km); om = float(k*(E+P))
I0 = quad(F0, 0, 1, args=(af,))[0]; I1 = quad(F1, 0, 1, args=(af,))[0]
L = np.log(1+2*om)
KN = (1+om)/om**2*(2*(1+om)/(1+2*om)-L/om)+L/(2*om)-(1+3*om)/(1+2*om)**2
assert abs(af*I0/KN-1) < 1e-10
en = lambda x: kf+x*(kmf-kf)
AE = quad(lambda x: en(x)*F1(x, af), 0, 1)[0]/quad(lambda x: en(x)*F0(x, af), 0, 1)[0]
mn = minimize_scalar(lambda x: F1(x, af)/F0(x, af), bounds=(0, float(x0)),
                     method='bounded', options={'xatol': 1e-10})
pr = lambda n, v, u='', f='.6g': print(f"{n} = {float(v):{f}} {u}".rstrip())
pr("wavelength", lam_nm, "nm"); pr("k", k_eV, "eV"); pr("E", E_eV/1e9, "GeV")
pr("m", me/1e6, "MeV"); pr("gamma", E); pr("r0^2", r0sq, "mb")
pr("4kE/m^2", 4*k*E); pr("omega/m (rest frame)", om); pr("omega", om*me/1e3, "keV")
pr("a exact", a, "", ".8f"); pr("a^2", a*a); pr("1/a_approx - 1/a", 1/ap-1/a, "", ".4e")
pr("k'max", km*me/1e9, "GeV"); pr("scattered electron at edge", ed['Ep']*me/1e9, "GeV")
pr("|M|^2/e^4 edge parallel", ed['M2'][1, 1]); pr("|M|^2/e^4 edge antiparallel", ed['M2'][1, -1])
pr("dsigma/drho edge parallel", 2*np.pi*r0sq*af*(F0(1, af)+F1(1, af)), "mb")
pr("dsigma/drho edge antiparallel", 2*np.pi*r0sq*af*(F0(1, af)-F1(1, af)), "mb")
pr("dsigma/drho edge unpolarized", 2*np.pi*r0sq*af*F0(1, af), "mb")
pr("A edge (amplitudes)", ed['A']); pr("A edge (formula)", Aof(a))
pr("A edge shift from approximate a", dA, "", ".4e")
pr("P_e", Pe); pr("measured edge asymmetry, P_gamma=1", Pe*ed['A'])
pr("rho0", x0); pr("k' at zero", en(float(x0))*me/1e9, "GeV")
pr("lab angle at zero", psi_of(E, k, x0, a)*1e6, "microrad")
pr("rho at minimum", mn.x, "", ".4f"); pr("A minimum", mn.fun, "", ".5f")
for x in (0.25, 0.5, 0.75, 0.9):
    print(f"rho {x}: F0 = {F0(x, af):.5f}, F1 = {F1(x, af):.5f}, A = {F1(x, af)/F0(x, af):.5f}")
pr("total unpolarized sigma", 2*np.pi*r0sq*af*I0, "mb")
pr("count-weighted A", I1/I0); pr("energy-weighted A", AE)
print("contrast case E = 1.5 m, k = 0.3 m")
pr("a exact", lo['a']); pr("a approx", alo)
pr("A edge (amplitudes)", lo['A']); pr("A edge with approximate a", Aof(alo))
print("checks complete")
```

Printed output:

```
wavelength = 532 nm
k = 2.33053 eV
E = 11 GeV
m = 0.510999 MeV
gamma = 21526.5
r0^2 = 79.4079 mb
4kE/m^2 = 0.392706
omega/m (rest frame) = 0.196353
omega = 100.336 keV
a exact = 0.71802671
a^2 = 0.515562
1/a_approx - 1/a = 2.1187e-10
k'max = 3.10171 GeV
scattered electron at edge = 7.89829 GeV
|M|^2/e^4 edge parallel = 5.57082
|M|^2/e^4 edge antiparallel = 2.87211
dsigma/drho edge parallel = 997.869 mb
dsigma/drho edge antiparallel = 514.464 mb
dsigma/drho edge unpolarized = 756.166 mb
A edge (amplitudes) = 0.319642
A edge (formula) = 0.319642
A edge shift from approximate a = 1.3658e-10
P_e = 0.85
measured edge asymmetry, P_gamma=1 = 0.271696
rho0 = 0.582063
k' at zero = 1.80539 GeV
lab angle at zero = 46.4545 microrad
rho at minimum = 0.3589
A minimum = -0.07642
rho 0.25: F0 = 1.38205, F1 = -0.08981, A = -0.06499
rho 0.5: F0 = 1.05008, F1 = -0.05008, A = -0.04769
rho 0.75: F0 = 1.19060, F1 = 0.17551, A = 0.14742
rho 0.9: F0 = 1.62210, F1 = 0.43469, A = 0.26798
total unpolarized sigma = 492.364 mb
count-weighted A = 0.0554795
energy-weighted A = 0.130357
contrast case E = 1.5 m, k = 0.3 m
a exact = 0.388981
a approx = 0.357143
A edge (amplitudes) = 0.737157
A edge with approximate a = 0.773756
checks complete
```
